Landauer resistivity of a transparent metal contact: degenerate limit and thermal correction

**Result**

Consider a wide, flat contact between a metal and a semiconductor with one isotropic valley, two spin states and electron density n. Suppose that every electron arriving from the semiconductor enters the metal. For a parabolic band of effective mass m, the small-bias contact resistivity at low temperature is

ρ(T) = ρ_L [1 + (π²/12)(kT/E_F)² + O((kT/E_F)⁴)],

ρ_L = (h/2e²) · 4π/(3π²n)^(2/3).

Here E_F is the zero-temperature Fermi energy measured from the band bottom, and k in the product kT is Boltzmann's constant. At n = 10²⁰ cm⁻³ the leading term is ρ_L = 7.9 × 10⁻¹⁰ ohm cm². It contains no mass; the first correction does, through E_F.

The voltage in this definition is the difference between the electrochemical potentials of the populations incident on the interface from its two sides, divided by e. This is the Landauer, or reservoir-to-reservoir, convention. A resistivity extracted from a long resistor follows another convention and has another value, derived below.

**Counting the modes**

In a large periodic box each allowed wavevector occupies a volume (2π)³/Ω of k-space, where Ω is the box volume. Filling a sphere of radius k_F with two spins per wavevector gives

n = 2 · (4πk_F³/3)/(2π)³ = k_F³/(3π²),

k_F = (3π²n)^(1/3).

A flat interface conserves the wavevector q parallel to it. Each q is one transverse mode. The modes available at the Fermi energy fill the projection of the Fermi sphere, a disk of area πk_F². Their number per unit contact area, without spin, is

M = πk_F²/(2π)² = k_F²/(4π).

An explicit count of wavevectors in a finite box agrees with this relation between density and modes to 0.07%. The small difference comes from the ragged edge of a finite count.

**From modes to resistivity**

Let x point from the semiconductor into the metal. The electrons arriving from the semiconductor carry a current density of magnitude

J_s = 2e ∫_{v_x>0} d³k/(2π)³ v_x f_s(E),

where f_s is their Fermi function. At fixed q, the velocity is v_x = (1/ħ)∂E/∂k_x, so

v_x dk_x/(2π) = dE/(2πħ) = dE/h.

The velocity has cancelled against the density of states in k_x. The remaining integral over q counts the modes M(E) open at energy E:

J_s = (2e/h) ∫ M(E) f_s(E) dE.

For the same open channels, electrons coming from the metal give the opposite current with f_m in place of f_s, because transmission through a channel is equal in both directions. The net current is

J = (2e/h) ∫ M(E) [f_s(E) − f_m(E)] dE.

For a small difference eV between the two electrochemical potentials, f_s − f_m = eV(−∂f/∂E). Therefore

J/V = (2e²/h) ∫ M(E)(−∂f/∂E) dE.   (1)

At zero temperature −∂f/∂E is a unit-area peak at the Fermi energy, and J/V = (2e²/h)M. Inverting this and inserting k_F gives

ρ_L = (h/2e²) · 4π/k_F² = (h/2e²) · 4π/(3π²n)^(2/3).

No parabolic band was needed here, only an isotropic energy that rises with k. Direct integration of the incident flux gives the same resistivity for masses of 0.1, 0.3 and 1.0 electron masses, and for a nonparabolic band.

The metal must also offer a propagating state for every q in the semiconductor disk. For a free-electron-like metal this requires its Fermi wavevector to exceed k_F. Otherwise some modes are reflected however good the interface is.

**The numbers at zero temperature**

The density 10²⁰ cm⁻³ is 0.1 nm⁻³. Then

k_F = (3π² × 0.1)^(1/3) nm⁻¹ = 1.436 nm⁻¹,

M = (1.436)²/(4π) nm⁻² = 0.1641 nm⁻²,

ρ_L = 12906 ohm/(0.1641 nm⁻²) = 7.87 × 10⁴ ohm nm².

Since 1 nm² = 10⁻¹⁴ cm², this is 7.87 × 10⁻¹⁰ ohm cm², or 0.079 ohm µm².

The scaling n^(−2/3) is slow: a tenfold increase in density lowers ρ_L by a factor 10^(2/3) ≈ 4.6, to 1.7 × 10⁻¹⁰ ohm cm² at 10²¹ cm⁻³.

The single valley is a real condition: E_F must stay below the next conduction valleys. In GaAs at 10²⁰ cm⁻³ one nonparabolic valley would need E_F near 0.8 eV, above the L valleys at about 0.3 eV, and a parabolic band with m = 0.3 electron masses needs 1.2 eV at 10²¹ cm⁻³. If g equal isotropic valleys share the same total density, each has k_F² smaller by g^(−2/3), but there are g disks. The total mode number grows by g · g^(−2/3) = g^(1/3). Six such valleys would give 4.3 × 10⁻¹⁰ ohm cm², provided the metal can accept all their modes. Where the disks of several valleys overlap at the same q, it must offer at least as many propagating states there as there are overlapping disks. Sharing the density also lowers E_F by g^(−2/3). For six valleys of mass 0.3 electron masses, kT/E_F is 0.33 at 300 K and the value rises to 4.7 × 10⁻¹⁰ ohm cm².

**The first thermal correction**

For a parabolic band k² = 2mE/ħ², so M(E) = mE/(2πħ²). Integrating (1) by parts, with a vanishing boundary term, gives the thermally averaged mode density

M_T = (m/2πħ²) ∫₀^∞ E(−∂f/∂E) dE = (m/2πħ²) ∫₀^∞ f dE.

With f = 1/(e^((E−μ)/kT) + 1), the last integral is elementary:

M_T = (m/2πħ²) kT ln(1 + e^(μ/kT))
    = (m/2πħ²) [μ + kT ln(1 + e^(−μ/kT))].   (2)

At fixed chemical potential μ there is thus no correction in powers of T, just an exponentially small one. The power correction arises because the density is fixed and μ must move.

The parabolic density of states is C√E, with C a constant. Another integration by parts gives

n = C ∫₀^∞ √E f dE = (2C/3) ∫₀^∞ E^(3/2)(−∂f/∂E) dE.

Put E = μ + ε and expand:

E^(3/2) = μ^(3/2) + (3/2)μ^(1/2)ε + (3/8)μ^(−1/2)ε² + …

The weight −∂f/∂E is even in ε, so the linear term drops out. Extending the lower limit to −∞ costs an exponentially small error. With y = ε/kT, the second moment is (kT)² times

∫_{−∞}^{∞} y² e^y/(e^y+1)² dy = 4 ∫₀^∞ y/(e^y+1) dy
 = 4(1 − 1/2² + 1/3² − …) = 4 · π²/12 = π²/3.

The first equality uses evenness and integration by parts; the series follows from expanding 1/(e^y+1) in powers of e^(−y). Hence

n = (2C/3)μ^(3/2)[1 + (π²/8)(kT/μ)² + …].

At zero temperature n = (2C/3)E_F^(3/2). Equating the two densities and taking the power 2/3,

E_F = μ[1 + (π²/12)(kT/μ)² + …].

To this order, μ may be replaced by E_F inside the correction. Since M is proportional to E_F and M_T to μ, up to exponentially small terms,

ρ(T)/ρ_L = M/M_T = E_F/μ = 1 + (π²/12)(kT/E_F)² + …

At fixed density, warming lowers μ and with it the average number of open modes, so the resistivity rises.

**Reading the correction at 300 K**

Here kT = 0.02585 eV. For m = 0.3 electron masses, E_F = 0.2619 eV and kT/E_F = 0.0987. The correction is 0.8225 × 0.0987² = 0.0080. Numerical differentiation of the incident flux gives a ratio of 1.0082, and ρ = 7.93 × 10⁻¹⁰ ohm cm².

For m = 1.0 electron mass, E_F is just 0.0786 eV and kT/E_F = 0.33. The expansion gives 1.089 and the numerical ratio is 1.091. This closeness is partly a cancellation. The chemical potential is 0.0703 eV, and the unrounded energies give E_F/μ = 1.117, well above the expansion. The logarithm in (2) adds kT ln(1 + e^(−0.0703/0.02585)) ≈ 0.0017 eV to μ, and brings the ratio down to 0.0786/0.0720 ≈ 1.09. The terms neglected in the expansion of E_F/μ and the logarithm neglected in (2) nearly offset each other, so the agreement does not show that the expansion parameter is small.

In the opposite, nondegenerate limit μ is far below the band bottom. Then ln(1 + e^(μ/kT)) ≈ e^(μ/kT). Three Gaussian integrals over k give n = 2a³e^(μ/kT), where a = [mkT/(2πħ²)]^(1/2), while (2) gives M_T = a²e^(μ/kT) = n/(2a). Thus

ρ ≈ (h/2e²) · 2a/n = (h/e²)[mkT/(2πħ²)]^(1/2)/n.

The resistivity now varies as 1/n and depends on mass at leading order. The mass-free estimate belongs to the degenerate regime.

**What full transparency leaves out**

If a mode is transmitted with probability 𝒯(q), M in the zero-temperature result is replaced by M⟨𝒯⟩, where the average is uniform over the disk. Then ρ = ρ_L/⟨𝒯⟩. Since 𝒯 ≤ 1, ρ_L is a lower bound for this band, density and voltage convention at zero temperature.

Even without a barrier, an abrupt junction reflects electrons whose normal velocities on the two sides differ. Let v_s and v_m be the normal velocities on the two sides, and r and t the reflected and transmitted amplitudes. In an effective-mass model, continuity of ψ and of ψ′/m gives

1 + r = t,  v_s(1 − r) = v_m t.

Substituting r = t − 1 gives 2v_s = (v_s + v_m)t. The ratio of transmitted to incident flux is

𝒯 = (v_m/v_s)t² = 4v_s v_m/(v_s + v_m)².

Take masses of 0.3 and 1.0 electron masses and a metal Fermi energy of 5 eV. At normal incidence the velocities are in the ratio 1.436/0.3 to 11.456/1.0, or 4.79 to 11.46, and 𝒯 = 0.83. Toward the edge of the disk v_s falls to zero while v_m stays finite, so the mismatch grows. The average is 0.655, and ρ = 7.87 × 10⁻¹⁰/0.655 = 1.20 × 10⁻⁹ ohm cm². These numbers belong to this matching rule and to a strictly abrupt step. Grading the mass and band edge linearly over 0.25 nm raises the average to 0.70 and lowers ρ to 1.12 × 10⁻⁹ ohm cm². A different ordering of mass and derivatives in the kinetic energy, which makes m^(−1/2)ψ and its derivative continuous, replaces the velocities by the normal wavevectors and gives an average of 0.28 and ρ = 2.8 × 10⁻⁹ ohm cm². The effective-mass model does not fix the rule for a metal–semiconductor interface, so the value illustrates the effect and does not predict it. A Schottky barrier, interface disorder and the real band structure are absent from this model.

**A second limit: the long resistor**

Now place a semiconductor slab of length L between two transparent contacts at zero temperature. Scattering is elastic and isotropic, with mean free path l, and the metals are ideal reservoirs. Let ψ(x,u) be the excess population at the Fermi energy for direction cosine u, scaled to 1 for electrons entering at x = 0 and to 0 for those entering at x = L. Labelling states by total energy removes the electric field from the linear problem, leaving

l u ∂ψ/∂x = φ − ψ,  φ(x) = ½ ∫_{−1}^{1} ψ du.

Far from the contacts φ is linear in x, and ψ = φ − l u φ′ solves the equation. The net flux is ∫uψ du = −(2/3)lφ′. The flux entering from the left is ∫₀¹ u du = 1/2, so the slab transmission is 𝒯_slab = (4/3)l|φ′|.

As an estimate, use the linear solution right up to the contacts and match just the incoming flux. At the left,

φ(0)/2 + l|φ′|/3 = 1/2, so φ(0) = 1 − (2/3)l|φ′|.

Likewise φ(L) = (2/3)l|φ′|. Since φ(0) − φ(L) = L|φ′|, we get |φ′| = 1/(L + 4l/3) and

1/𝒯_slab = 1 + 3L/(4l).

The resistance times area is ρ_L/𝒯_slab. Its part proportional to L is the bulk resistance; the Drude conductivity ne²l/(ħk_F) gives the same slope. The remainder, ρ_L in this estimate, belongs to two contacts.

Near each contact the angular distribution is not the linear one. Solving the full equation numerically keeps the slope 3/(4l) and changes the intercept from 1 to 1.066; the output shows 1.065 because of a small grid error. At L = 6l, for example, the transmission is 0.17967, and 1/0.17967 − 4.5 = 1.066.

The slope agrees with the Drude value, and slabs of length 6l and 12l give the same intercept within the numerical tolerance. These are one test, not two, because the intercepts differ by 6 times the slope error. An error confined to the contact regions would be the same in both slabs and would pass.

An estimate without a grid supports the intercept itself. Multiply the transport equation by u and integrate: K(x) = ∫u²ψ du obeys l dK/dx = −∫uψ du, which is constant, so K is exactly linear in x. Far from the contacts K = (2/3)φ, so the bulk line for φ, extrapolated to x = 0, has the value (3/2)K(0). Write c = l|φ′| for the bulk slope. At the left face the incoming population is 1. For the outgoing one take the linear solution found above, 1 − (2/3)c − c|u|. Then

K(0) = 1/3 + (1/3 − 2c/9 − c/4) = 2/3 − 17c/36,

and the extrapolated value is 1 − (17/24)c. The right face gives (17/24)c in the same way. Hence L|φ′| = 1 − (17/12)l|φ′|, and 1/𝒯_slab = 3L/(4l) + 17/16. This intercept, 1.06, is close to the numerical one. The sum of transmitted and reflected flux, also listed in the output, is not evidence of grid accuracy, although a comment in the program treats it as such. Exchanging the two reservoirs turns φ(x) into φ(L − x), and the two solutions add to 1, the uniform population of a slab in equilibrium. The discretized equation used here keeps this property on any grid, so its flux sum equals 1 up to rounding however coarse the grid is.

Subtracting the bulk resistance therefore assigns to each contact

½ × 1.066 × 7.87 × 10⁻¹⁰ = 4.2 × 10⁻¹⁰ ohm cm².

This value lies below ρ_L without violating the bound, because it refers to a different voltage. The Landauer value compares the two incident populations. The long-resistor value compares the metal with the bulk electrochemical potential extrapolated to the interface, and that potential already averages over electrons moving both ways. A measured resistivity must be compared with the value for its own convention. A contact with lateral current flow needs a further model of current crowding.

The numerical output below lists the main values.

Numbers as computed

```
Electron density: 1.0e+20 cm^-3
Resistance quantum h/(2e^2): 12906.40 ohm
Fermi wavevector: 1.4360 nm^-1
Modes per area, spin not counted: 0.16409 nm^-2
Conductance per area: 1.2714e+09 S cm^-2
Landauer contact resistivity: 7.8656e-10 ohm cm^2
Same resistivity: 0.0787 ohm micrometre^2
Box count / single-valley mode formula: 1.00069
Resistivity at 1e+19 cm^-3: 3.6509e-09 ohm cm^2
Resistivity at 1e+21 cm^-3: 1.6946e-10 ohm cm^2
Six isotropic valleys, same density: 4.3286e-10 ohm cm^2
Direct flux, mass 0.1 m_e, alpha 0.0 eV^-1: 7.8656e-10 ohm cm^2
Direct flux, mass 0.3 m_e, alpha 0.0 eV^-1: 7.8656e-10 ohm cm^2
Direct flux, mass 0.3 m_e, alpha 0.5 eV^-1: 7.8656e-10 ohm cm^2
Direct flux, mass 1.0 m_e, alpha 0.0 eV^-1: 7.8656e-10 ohm cm^2
Temperature: 300 K; kT: 0.02585 eV
Mass 0.1 m_e: EF 0.7856 eV, mu 0.7849 eV
  resistivity at temperature: 7.8727e-10 ohm cm^2
  ratio to cold value: 1.00089; expansion: 1.00089
Mass 0.3 m_e: EF 0.2619 eV, mu 0.2597 eV
  resistivity at temperature: 7.9302e-10 ohm cm^2
  ratio to cold value: 1.00821; expansion: 1.00802
Mass 1.0 m_e: EF 0.0786 eV, mu 0.0703 eV
  resistivity at temperature: 8.5828e-10 ohm cm^2
  ratio to cold value: 1.09118; expansion: 1.08906
Junction masses: 0.3 and 1.0 m_e
Metal Fermi energy: 5.0 eV; kF: 11.456 nm^-1
Normal-incidence transmission: 0.8314
Mode-averaged transmission: 0.6553
Resistivity with velocity mismatch: 1.200e-09 ohm cm^2
Slab transmission at L/l = 6: 0.1797
Slab transmission at L/l = 12: 0.0993
Slab flux sum at L/l = 12: 1.00000
Slope of 1/T per mean free path: 0.7500
Drude prediction for this slope: 0.7500
Intercept of 1/T for two contacts: 1.065
Long-resistor share per contact: 4.19e-10 ohm cm^2
```
